# Coulomb enhancement of recombination at contact and its loss with density: test program

```python
"""Coulomb enhancement of radiative and Auger recombination at contact.

Result under test: B = B0*g_eh and C_eeh = C0*g_eeh, where g_eh and g_eeh are
the pair and triple densities at contact over their uncorrelated values.
These rate factors require carrier energies that are small against the gap.
For weak coupling g_eh - 1 = 2*sqrt(pi)*gamma*erfcx(kappa*l/2), and
g_eeh - 1 = 2*(g_eh - 1) + (g_ee - 1).  At high density Fermi
statistics, including Pauli blocking, and screening both reduce the excess.
Symbols: mu reduced mass, a = eps/mu pair Bohr radius, beta = 1/kT,
l = sqrt(beta/(2 mu)) thermal length, gamma = l/a, kappa inverse screening
length, alpha = chemical potential/kT, c = mu/(particle mass).
Inside functions lengths are in units of l and energies in units of kT.
"""
import numpy as np
from numpy.polynomial.legendre import leggauss, legvander
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.special import erf, erfcx, expit

HARTREE = sc.physical_constants["Hartree energy in eV"][0]
BOHR = sc.physical_constants["Bohr radius"][0] * 1e10
ROOT_PI = np.sqrt(np.pi)


def unit_nodes(count):
    x, w = leggauss(count)
    return (x + 1) / 2, w / 2


def pair_contact(gamma, kappa, box=20.0, size=140):
    """Contact heat kernel over its free value, and the lowest energy.

    gamma > 0 is attraction.  Legendre basis for the radial s wave; the heat
    kernel at the origin is local, so a finite box suffices.
    """
    t, w = leggauss(size + 60)
    x = box * (1 + t) / 2
    j = np.arange(size)
    norm = 1 / np.sqrt(4 * j + 6)
    p = legvander(t, size + 1)
    phi = (p[:, :size] - p[:, 2:size + 2]) * norm
    slope = (2 / box) * (2 * j + 3) * (-1.0) ** j * norm
    weight = w * box / 2
    potential = -2 * gamma * np.exp(-kappa * x) / x
    overlap = phi.T @ (weight[:, None] * phi)
    ham = np.eye(size) * 2 / box
    ham += phi.T @ ((weight * potential)[:, None] * phi)
    energy, vec = eigh(ham, overlap)
    value = 2 * ROOT_PI * np.sum(np.exp(-energy) * (slope @ vec) ** 2)
    return value, energy[0]


def coulomb_contact(gamma):
    """Unscreened attraction: hydrogenic and Sommerfeld contributions."""
    n = np.arange(1, 5001)
    bound = 8 * ROOT_PI * gamma**3 * np.sum(np.exp(gamma**2 / n**2) / n**3)

    def integrand(q):
        z = 2 * np.pi * gamma / q
        return q * q * np.exp(-q * q) * z / -np.expm1(-z)
    free = 4 / ROOT_PI * quad(integrand, 0, 9, epsabs=1e-11)[0]
    return bound, free


def path_actions(kappas, c_e, c_h, paths=40000, slices=80):
    """Time integrals of exp(-kappa r)/r on three free bridges e, e, h.

    All bridges start and end at one point.  Inside each slice 1/r is
    averaged over the unsampled Gaussian motion, so it stays finite.
    """
    rng = np.random.default_rng(7)
    c = np.array([c_e, c_e, c_h])
    pairs = [(0, 2), (1, 2), (0, 1)]
    theta = np.linspace(0, np.pi, slices + 1)
    times = np.sin(theta / 2) ** 2
    middles = np.sin((theta[1:] + theta[:-1]) / 4) ** 2
    action = np.zeros((3, len(kappas), paths))
    here = np.zeros((3, 3, paths))
    for t0, t1, tm in zip(times[:-1], times[1:], middles):
        left = max(1 - t1, 0.0) / (1 - t0)
        spread = np.sqrt(2 * c * (t1 - t0) * left)[:, None, None]
        there = here * left + spread * rng.standard_normal(here.shape)
        mid = here + (there - here) * (tm - t0) / (t1 - t0)
        var = (tm - t0) * (t1 - tm) / (t1 - t0)
        step = np.pi / slices * np.sqrt(tm * (1 - tm))
        for i, (a, b) in enumerate(pairs):
            r = np.sqrt(np.sum((mid[a] - mid[b]) ** 2, axis=0))
            width = np.sqrt(2 * (c[a] + c[b]) * var)
            smooth = step * erf(r / (np.sqrt(2) * width)) / r
            for k, kappa in enumerate(kappas):
                action[i, k] += smooth * np.exp(-kappa * r)
        here = there
    return action


def mean_error(sample):
    return sample.mean(), sample.std() / np.sqrt(sample.size)


def fermi_gas(alpha, c):
    """Density (two spins) and its derivative with respect to alpha."""
    x, w = unit_nodes(600)
    top = np.sqrt((max(alpha, 0) + 40) / c)
    k = top * x
    f = expit(alpha - c * k * k)
    weight = top * w * k * k / np.pi**2
    return np.sum(weight * f), np.sum(weight * f * (1 - f))


def density_correlation(alpha, c, q, tau):
    """Imaginary-time density correlation of a free Fermi gas, per particle."""
    x, w = unit_nodes(300)
    q3, tau3 = q[:, None, None], tau[:, :, None]
    reach = np.sqrt((max(alpha, 0) + 40) / c)
    low = np.maximum(0, q3 / 2 - reach)
    span = q3 / 2 + reach - low
    p = low + span * x
    omega = 2 * c * q3 * p
    occupied = (np.logaddexp(0, alpha - c * (p - q3 / 2) ** 2)
                - np.logaddexp(0, alpha - c * (p + q3 / 2) ** 2))
    factor = span * w * occupied / -np.expm1(-omega)
    decay = np.exp(-tau3 * omega) + np.exp(-(1 - tau3) * omega)
    total = np.sum(factor * decay, axis=2) / (4 * np.pi**2 * c)
    return total / fermi_gas(alpha, c)[0]


def first_order(gamma, kappas, gas_1, gas_2):
    """Size of the first-order contact excess for each kappa."""
    fermi_k = max(np.sqrt(max(a, 0) / c) for a, c in (gas_1, gas_2))
    t, wt = unit_nodes(80)
    scale = 1 + fermi_k
    q, wq = scale * t / (1 - t), scale * wt / (1 - t) ** 2
    v, wv = unit_nodes(32)
    short = (1 / (1 + q * q + 2 * q * fermi_k))[:, None]
    log_span = np.log1p(0.5 / short)
    tau = short * np.expm1(v * log_span)
    wtau = 2 * wv * log_span * (tau + short)
    s_1 = density_correlation(*gas_1, q, tau)
    s_2 = s_1 if gas_1 == gas_2 else density_correlation(*gas_2, q, tau)
    inner = np.sum(wtau * s_1 * s_2, axis=1)
    return [4 * gamma / np.pi * np.sum(wq * inner * q * q / (q * q + k * k))
            for k in kappas]


# Model parameters (masses in electron masses)
m_e, m_h, eps, kT = 0.2, 0.3, 12.0, 0.025
mu = m_e * m_h / (m_e + m_h)
beta = HARTREE / kT
length = np.sqrt(beta / (2 * mu)) * BOHR
bohr_pair = eps / mu * BOHR
gamma = length / bohr_pair
binding = HARTREE * mu / (2 * eps**2)
c_e, c_h = mu / m_e, mu / m_h
ratio_ee = np.sqrt(2 * mu / m_e)      # thermal length of e-e over that of e-h
gamma_ee = gamma / ratio_ee
lambda3 = (4 * np.pi) ** 1.5 * length**3

# Full pair kernel against the known Coulomb spectrum
bound, free = coulomb_contact(gamma)
g_zero = pair_contact(gamma, 0.0)[0]
assert abs(g_zero / (bound + free) - 1) < 1e-5

# Weak-coupling law against finite differences of the full kernel
for kap in (0.0, 0.5, 3.0):
    h = 1e-3
    slope = (pair_contact(h, kap)[0] - pair_contact(-h, kap)[0]) / (2 * h)
    assert abs(slope / (2 * ROOT_PI * erfcx(kap / 2)) - 1) < 1e-4


# Sign of the unscreened weak-coupling Auger excess changes at m_e = 7 m_h
def weak_auger(mass_ratio):
    g_eh = pair_contact(1e-3 * np.sqrt(mass_ratio / (1 + mass_ratio)), 0.0)[0]
    g_ee = pair_contact(-1e-3 * np.sqrt(mass_ratio / 2), 0.0)[0]
    return 2 * (g_eh - 1) + (g_ee - 1)


assert weak_auger(6.5) > 0 > weak_auger(7.5)

# Dilute plasma: full pair and triple correlation with Debye screening
dilute = np.array([0.0, 1e-10, 1e-9, 1e-8, 1e-7])
kappa_A = np.sqrt(8 * np.pi * dilute * HARTREE * BOHR / (eps * kT))
kappas = kappa_A * length
action = 2 * gamma * path_actions(kappas, c_e, c_h)
rows = []
for i, kap in enumerate(kappas):
    g_eh, lowest = pair_contact(gamma, kap)
    g_ee = pair_contact(-gamma_ee, kap * ratio_ee)[0]
    eh_1, eh_2, ee = action[:, i]
    mean, err = mean_error((eh_1 + eh_2) / 2)
    law = 2 * ROOT_PI * gamma * erfcx(kap / 2)
    assert abs(mean - law) < 5 * err + 0.005 * law
    mean, err = mean_error((np.exp(eh_1) + np.exp(eh_2)) / 2)
    assert abs(mean - g_eh) < 5 * err + 0.01 * g_eh
    mean, err = mean_error(np.exp(-ee))
    assert abs(mean - g_ee) < 5 * err + 0.01 * g_ee
    g_eeh, err = mean_error(np.exp(eh_1 + eh_2 - ee))
    gauge = dilute[i] * lambda3 * np.exp(max(-lowest, 0))
    rows.append((dilute[i], g_eh, g_ee, g_eeh, err, g_eh**2 * g_ee, gauge))
table = np.array(rows)
assert np.all(np.diff(table[:, 1]) < 0) and np.all(np.diff(table[:, 3]) < 0)


# Any degeneracy: first order in the statically screened interaction
def plasma(density):
    target = density * length**3
    alphas = [brentq(lambda a: np.log(fermi_gas(a, c)[0] / target), -40, 900)
              for c in (c_e, c_h)]
    response = fermi_gas(alphas[0], c_e)[1] + fermi_gas(alphas[1], c_h)[1]
    return alphas[0], alphas[1], np.sqrt(8 * np.pi * gamma * response)


def excesses(density):
    a_e, a_h, kap = plasma(density)
    fermi, both = first_order(gamma, [0.0, kap], (a_e, c_e), (a_h, c_h))
    screen = 2 * ROOT_PI * gamma * erfcx(kap / 2)
    return a_e, kap, screen, fermi, both


def auger_excess(a_e, kap, both):
    gas = (a_e, 0.5)
    return 2 * both - first_order(gamma_ee, [kap * ratio_ee], gas, gas)[0]


low = excesses(1e-10)
assert abs(low[4] / low[2] - 1) < 2e-3
dense = [1e-7, 1e-6, 1e-5, 1e-4, 1e-3]
results = [excesses(n) for n in dense]
auger = [auger_excess(r[0], r[1], r[4]) for r in results]
assert all(r[4] < min(r[2], r[3]) for r in results)
assert np.all(np.diff([r[4] for r in results]) < 0)
assert np.all(np.diff(auger) < 0)
assert results[0][2] < results[0][3] and results[-1][3] < results[-1][2]
very_dense = excesses(1e-2)
exponent = np.log10(very_dense[3] / results[-1][3])
assert abs(exponent + 1 / 3) < 0.02


def cause_difference(log_density):
    r = excesses(10**log_density)
    return r[3] - r[2]


crossing = 10 ** brentq(cause_difference, -7, -3, xtol=1e-3)

print(f"electron, hole mass (electron masses): {m_e}, {m_h}")
print(f"reduced mass (electron masses): {mu:.3f}")
print(f"dielectric constant: {eps:.1f}; kT: {kT:.3f} eV")
print(f"pair Bohr radius a: {bohr_pair:.2f} angstrom")
print(f"pair binding energy, unscreened: {binding:.5f} eV")
print(f"thermal length l: {length:.2f} angstrom")
print(f"coupling gamma, e-h and e-e: {gamma:.4f}, {gamma_ee:.4f}")
print(f"unscreened g_eh, bound part: {bound:.3f}")
print(f"unscreened g_eh, scattering part: {free:.3f}")
print(f"unscreened g_eh, sum / diagonalized: {bound+free:.4f} / {g_zero:.4f}")
print(f"unscreened first-order e-h excess: {2*ROOT_PI*gamma:.4f}")
print("Dilute plasma, full correlation (n in angstrom^-3):")
print("n | g_eh | g_ee | g_eeh +- statistical error | product | fugacity gauge")
for n, eh, ee, eeh, err, product, gauge in rows:
    print(f"{n:.0e} | {eh:.3f} | {ee:.4f} | {eeh:.2f} +- {err:.2f}"
          f" | {product:.2f} | {gauge:.4f}")
print("Debye length (angstrom) at the nonzero densities:")
print(", ".join(f"{1/k:.1f}" for k in kappa_A[1:]))
print("First-order e-h excess and Auger (eeh) excess:")
print("n (angstrom^-3) | screening only | Fermi only | both | Auger")
for n, r, aug in zip(dense, results, auger):
    print(f"{n:.0e} | {r[2]:.4f} | {r[3]:.4f} | {r[4]:.4f} | {aug:.4f}")
print("electron chemical potential/kT at these densities:")
print(", ".join(f"{r[0]:.2f}" for r in results))
print("screening length (angstrom) at these densities:")
print(", ".join(f"{length/r[1]:.2f}" for r in results))
print(f"density exponent of Fermi-only excess, 1e-3 to 1e-2: {exponent:.4f}")
print(f"First-order Fermi-only and screening-only excesses cross at: {crossing:.2e} angstrom^-3")
print(f"the same density: {crossing*1e24:.2e} cm^-3")
print("tests ok")
```

Printed output:

```
electron, hole mass (electron masses): 0.2, 0.3
reduced mass (electron masses): 0.120
dielectric constant: 12.0; kT: 0.025 eV
pair Bohr radius a: 52.92 angstrom
pair binding energy, unscreened: 0.01134 eV
thermal length l: 35.64 angstrom
coupling gamma, e-h and e-e: 0.6734, 0.6148
unscreened g_eh, bound part: 7.767
unscreened g_eh, scattering part: 4.878
unscreened g_eh, sum / diagonalized: 12.6457 / 12.6457
unscreened first-order e-h excess: 2.3873
Dilute plasma, full correlation (n in angstrom^-3):
n | g_eh | g_ee | g_eeh +- statistical error | product | fugacity gauge
0e+00 | 12.646 | 0.1253 | 17.93 +- 0.08 | 20.03 | 0.0000
1e-10 | 12.438 | 0.1274 | 17.64 +- 0.08 | 19.70 | 0.0003
1e-09 | 12.006 | 0.1319 | 17.03 +- 0.07 | 19.02 | 0.0030
1e-08 | 10.788 | 0.1465 | 15.29 +- 0.07 | 17.05 | 0.0274
1e-07 | 8.018 | 0.1934 | 11.25 +- 0.05 | 12.44 | 0.2235
Debye length (angstrom) at the nonzero densities:
2879.2, 910.5, 287.9, 91.0
First-order e-h excess and Auger (eeh) excess:
n (angstrom^-3) | screening only | Fermi only | both | Auger
1e-07 | 1.9420 | 2.3553 | 1.9204 | 2.1254
1e-06 | 1.3734 | 2.1053 | 1.2722 | 1.4539
1e-05 | 0.8325 | 1.1078 | 0.6048 | 0.7150
1e-04 | 0.5778 | 0.3923 | 0.2895 | 0.3397
1e-03 | 0.4102 | 0.1729 | 0.1469 | 0.1718
electron chemical potential/kT at these densities:
-3.04, -0.59, 3.11, 15.66, 72.92
screening length (angstrom) at these densities:
91.63, 30.54, 13.24, 8.36, 5.68
density exponent of Fermi-only excess, 1e-3 to 1e-2: -0.3351
First-order Fermi-only and screening-only excesses cross at: 2.58e-05 angstrom^-3
the same density: 2.58e+19 cm^-3
tests ok
```
